# Covalent ligand-field splitting in octahedral and tetrahedral coordination: verification in Python

```python
"""Covalent ligand-field splitting of a metal d shell by ligand p orbitals.

Result under test, to second order in V/Delta:
  octahedron   E(e_g) - E(t_2g) = (3 Vs^2 - 4 Vp^2) / Delta
  tetrahedron  E(e) - E(t_2)    = -(4/9) (3 Vs^2 - 4 Vp^2) / Delta
Vs = V_pd-sigma = <d_z2|h|p_z>, Vp = V_pd-pi = <d_xz|h|p_x>, with the
ligand at the origin and the metal on +z (Slater-Koster convention).
The code puts the metal at the origin and gives a ligand on +z the same two
values. This reverses the sign of every d-p hopping and changes no level.

Delta = E_d - E_p > 0; lambda = summed squared hopping of one d orbital.

The hopping is built from real two-centre integrals of Gaussian orbitals:
h = a * overlap + b * kinetic energy, where a and b are chosen so that a
single ligand on +z has the wanted Vs and Vp. All other directions follow
from the integrals, not from an angular formula.
"""
import numpy as np
from pyscf import gto
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOND = 2.0  # angstrom
OCTA = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], dtype=float)
TETRA = np.array([[1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
# d order in the integrals: xy, yz, z2, xz, x2-y2; p order: x, y, z
E_SET, T2_SET = [2, 4], [0, 1, 3]


def dp_integrals(directions):
    """Overlap and kinetic d-p blocks; element names are only placeholders."""
    atoms = [["Be1", (0.0, 0.0, 0.0)]]
    atoms += [["Be2", tuple(BOND * n)] for n in directions]
    basis = {"Be1": [[2, [0.30, 1.0]]], "Be2": [[1, [0.25, 1.0]]]}
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    return [mol.intor(name)[:5, 5:] for name in ("int1e_ovlp", "int1e_kin")]


AXIAL = dp_integrals(np.array([[0.0, 0.0, 1.0]]))
AXIAL_TABLE = np.array([[block[2, 2] for block in AXIAL],
                        [block[3, 0] for block in AXIAL]])
assert np.linalg.cond(AXIAL_TABLE) < 1e5


def hopping(directions, v_sigma, v_pi):
    a, b = np.linalg.solve(AXIAL_TABLE, [v_sigma, v_pi])
    overlap, kinetic = dp_integrals(directions)
    return a * overlap + b * kinetic


def cluster(hop, delta):
    """Full one-electron Hamiltonian with E_d = 0 and E_p = -delta."""
    n_p = hop.shape[1]
    return np.block([[np.zeros((5, 5)), hop],
                     [hop.T, -delta * np.eye(n_p)]])


def exact_shifts(hop, delta):
    """Antibonding e and t2 levels, identified by their d character."""
    energy, vector = np.linalg.eigh(cluster(hop, delta))
    energy, vector = energy[-5:], vector[:, -5:]
    e_part = (vector[E_SET]**2).sum(axis=0) / (vector[:5]**2).sum(axis=0)
    assert np.allclose(e_part, np.round(e_part), atol=1e-8)
    is_e = e_part > 0.5
    assert is_e.sum() == 2
    assert np.ptp(energy[is_e]) < 1e-9 and np.ptp(energy[~is_e]) < 1e-9
    return energy[is_e].mean(), energy[~is_e].mean()


def lambdas(hop):
    """Squared couplings of e and t2; checks that the d block is diagonal."""
    m = hop @ hop.T
    assert np.allclose(m, np.diag(np.diag(m)), atol=1e-9)
    diag = np.diag(m)
    assert np.ptp(diag[E_SET]) < 1e-9 and np.ptp(diag[T2_SET]) < 1e-9
    return diag[E_SET].mean(), diag[T2_SET].mean()


# Angular coupling formula against the integrals, in a general direction
forms = np.zeros((5, 3, 3))
for index, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    forms[index, i, j] = forms[index, j, i] = 1 / np.sqrt(2)
forms[2] = np.diag([-1, -1, 2]) / np.sqrt(6)
forms[4] = np.diag([1, -1, 0]) / np.sqrt(2)
n_gen = np.array([0.3, -0.5, 0.7])
n_gen /= np.linalg.norm(n_gen)
vs_gen, vp_gen = -1.3, 0.4
formula_rows = []
for q in forms:
    nqn = n_gen @ q @ n_gen
    formula_rows.append(vs_gen * np.sqrt(1.5) * nqn * n_gen
                        + vp_gen * np.sqrt(2) * (q @ n_gen - nqn * n_gen))
direct_rows = hopping(n_gen[None, :], vs_gen, vp_gen)
angular_error = np.abs(direct_rows - np.array(formula_rows)).max()
assert angular_error < 1e-9

# Squared couplings and second-order splittings for several integral pairs,
# including one dominated by pi coupling, where the orderings reverse
for vs, vp in [(-1.0, 0.5), (-1.7, 0.2), (0.5, 1.0), (0.9, -0.6)]:
    lam_eg, lam_t2g = lambdas(hopping(OCTA, vs, vp))
    lam_e, lam_t2 = lambdas(hopping(TETRA, vs, vp))
    assert np.allclose([lam_eg, lam_t2g], [3 * vs**2, 4 * vp**2], atol=1e-9)
    assert np.allclose([lam_e, lam_t2],
                       [8 * vp**2 / 3, 4 * vs**2 / 3 + 8 * vp**2 / 9],
                       atol=1e-9)
    assert abs((lam_e - lam_t2) / (lam_eg - lam_t2g) + 4 / 9) < 1e-8
pi_oct = np.subtract(*exact_shifts(hopping(OCTA, 0.5, 1.0), 6.0))
pi_tet = np.subtract(*exact_shifts(hopping(TETRA, 0.5, 1.0), 6.0))
assert pi_oct < 0 < pi_tet

# All five levels coincide when 3 Vs^2 = 4 Vp^2, even at strong coupling
spreads = []
for shape in (OCTA, TETRA):
    hop = hopping(shape, 2.0, np.sqrt(3.0))
    spreads.append(np.ptp(np.linalg.eigvalsh(cluster(hop, 3.0))[-5:]))
assert max(spreads) < 1e-9

# Worked example
VS, VP, DELTA = -1.0, 0.5, 6.0  # eV
hop_o, hop_t = hopping(OCTA, VS, VP), hopping(TETRA, VS, VP)
lam = np.array([*lambdas(hop_o), *lambdas(hop_t)])
second = lam / DELTA
exact = np.array([*exact_shifts(hop_o, DELTA), *exact_shifts(hop_t, DELTA)])
assert np.allclose(exact, -DELTA / 2 + np.sqrt(DELTA**2 / 4 + lam), atol=1e-9)
split2_o, split2_t = second[0] - second[1], second[2] - second[3]
split_o, split_t = exact[0] - exact[1], exact[2] - exact[3]
assert abs(split2_o - (3 * VS**2 - 4 * VP**2) / DELTA) < 1e-9

# Leading corrections, checked by diagonalization at ten times larger Delta;
# the 1 percent tolerance covers the next order in (V/Delta)^2
BIG = 10 * DELTA
big_o = np.subtract(*exact_shifts(hop_o, BIG))
big_t = np.subtract(*exact_shifts(hop_t, BIG))
deviation_o = big_o * BIG / (3 * VS**2 - 4 * VP**2) - 1
predicted_o = -(3 * VS**2 + 4 * VP**2) / BIG**2
assert abs(deviation_o / predicted_o - 1) < 0.01
deviation_ratio = (big_t / big_o) / (-4 / 9) - 1
predicted_ratio = (5 * VS**2 / 3 + 4 * VP**2 / 9) / BIG**2
assert abs(deviation_ratio / predicted_ratio - 1) < 0.01

# Tetrahedral integrals enlarged by a common factor
SCALE = 1.1
lam_scaled = lambdas(hopping(TETRA, SCALE * VS, SCALE * VP))
split2_scaled = (lam_scaled[0] - lam_scaled[1]) / DELTA
assert abs(split2_scaled / split2_t - SCALE**2) < 1e-8

print(f"V_pd-sigma = {VS:.1f} eV")
print(f"V_pd-pi = {VP:.1f} eV")
print(f"Delta = {DELTA:.1f} eV")
print(f"bond length, both geometries = {BOND:.1f} angstrom")
print(f"largest error of angular coupling formula = {angular_error:.1e} eV")
names = ["octahedron e_g", "octahedron t_2g",
         "tetrahedron e", "tetrahedron t_2"]
for name, l_value, s_value, x_value in zip(names, lam, second, exact):
    print(f"{name}: lambda = {l_value:.4f} eV^2")
    print(f"{name}: second-order shift = {s_value:.4f} eV")
    print(f"{name}: exact cluster shift = {x_value:.4f} eV")
print("splittings are E(e) - E(t2):")
print(f"octahedron, second order = {split2_o:.4f} eV"
      f" = {split2_o / HARTREE_EV:.6f} hartree")
print(f"tetrahedron, second order = {split2_t:.4f} eV"
      f" = {split2_t / HARTREE_EV:.6f} hartree")
print(f"ratio tetrahedron/octahedron, second order = "
      f"{split2_t / split2_o:.6f}")
print(f"octahedron, exact cluster = {split_o:.4f} eV")
print(f"tetrahedron, exact cluster = {split_t:.4f} eV")
print(f"ratio, exact cluster = {split_t / split_o:.6f}")
print(f"larger Delta = {BIG:.1f} eV")
print(f"ratio, exact cluster at larger Delta = {big_t / big_o:.6f}")
print(f"relative excess of that ratio over -4/9 = {deviation_ratio:.3e}")
print(f"predicted leading excess = {predicted_ratio:.3e}")
print(f"common factor on tetrahedral integrals = {SCALE:.1f}")
print(f"tetrahedron, second order, scaled = {split2_scaled:.4f} eV")
print(f"ratio with scaled integrals = {split2_scaled / split2_o:.4f}")
print("pi-dominated case: V_pd-sigma = 0.5 eV, V_pd-pi = 1.0 eV")
print(f"pi-dominated octahedron, exact cluster = {pi_oct:.4f} eV")
print(f"pi-dominated tetrahedron, exact cluster = {pi_tet:.4f} eV")
print(f"level spread at 3 Vs^2 = 4 Vp^2, larger of two = "
      f"{max(spreads):.1e} eV")
print("OK")
```

It prints:

```
V_pd-sigma = -1.0 eV
V_pd-pi = 0.5 eV
Delta = 6.0 eV
bond length, both geometries = 2.0 angstrom
largest error of angular coupling formula = 1.8e-15 eV
octahedron e_g: lambda = 3.0000 eV^2
octahedron e_g: second-order shift = 0.5000 eV
octahedron e_g: exact cluster shift = 0.4641 eV
octahedron t_2g: lambda = 1.0000 eV^2
octahedron t_2g: second-order shift = 0.1667 eV
octahedron t_2g: exact cluster shift = 0.1623 eV
tetrahedron e: lambda = 0.6667 eV^2
tetrahedron e: second-order shift = 0.1111 eV
tetrahedron e: exact cluster shift = 0.1091 eV
tetrahedron t_2: lambda = 1.5556 eV^2
tetrahedron t_2: second-order shift = 0.2593 eV
tetrahedron t_2: exact cluster shift = 0.2489 eV
splittings are E(e) - E(t2):
octahedron, second order = 0.3333 eV = 0.012250 hartree
tetrahedron, second order = -0.1481 eV = -0.005444 hartree
ratio tetrahedron/octahedron, second order = -0.444444
octahedron, exact cluster = 0.3018 eV
tetrahedron, exact cluster = -0.1398 eV
ratio, exact cluster = -0.463201
larger Delta = 60.0 eV
ratio, exact cluster at larger Delta = -0.444664
relative excess of that ratio over -4/9 = 4.930e-04
predicted leading excess = 4.938e-04
common factor on tetrahedral integrals = 1.1
tetrahedron, second order, scaled = -0.1793 eV
ratio with scaled integrals = -0.5378
pi-dominated case: V_pd-sigma = 0.5 eV, V_pd-pi = 1.0 eV
pi-dominated octahedron, exact cluster = -0.4831 eV
pi-dominated tetrahedron, exact cluster = 0.2184 eV
level spread at 3 Vs^2 = 4 Vp^2, larger of two = 4.0e-14 eV
OK
```
